**Forward intensity of a long opaque channel**

The program tests $I=\frac18\sqrt{3avN/\kappa}$, where $I$ is the on-axis intensity, $N$ the total flow, $a$ the channel radius, $v$ the mean thermal speed and $\kappa=\sqrt2\,\sigma$ for collision cross-section $\sigma$. It asserts the flow coefficient by quadrature and the crossover formula by integrating the axial transport equation. A discretized Clausing equation supplies density profiles for finite tubes; at $L/\lambda_0=15$ the resulting intensity exceeds the law by 1.4 % for $L/a=100$ and by 0.25 % for $L/a=400$. For $L/a=400$ the exponent of intensity against flow is 0.502 at $L/\lambda_0=15$, 0.853 at $L/\lambda_0=1$ and 0.998 at $L/\lambda_0=0.01$. Further assertions cover a viscous source end and a speed-dependent free path. For the neodymium example the output gives $N=2.31\times10^{14}$ 1/s and $I=8.87\times10^{14}$ 1/(s sr), about a third of the collision-free intensity. The program also estimates the drift, long-flight, finite-length and outside-scattering effects; the drift and long-flight figures are separate estimates, not a full kinetic solution.

## Verification by program

```python
"""
Forward intensity of a beam from a long opaque channel.
Result under test:  I = (1/8) sqrt(3 a v N / kappa)   for a << s_vis << L
  a, L    channel radius and length          v      mean thermal speed
  N       total flow (1/s)                   I      on-axis intensity (1/(s sr))
  kappa   sqrt(2) * collision cross-section  n0     source density
  s_vis   visible depth sqrt(2/(kappa g)), g = density gradient at the exit
  opacity L/lambda0 = kappa n0 L, with lambda0 the source mean free path
Independent side: quadrature, transport equation, Clausing integral equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.special import erf


def intensity_from_flow(flow, radius, speed, kappa):
    return np.sqrt(3 * radius * speed * flow / kappa) / 8


def transmission_of_gas(opacity):
    """On-axis intensity relative to a collision-free channel."""
    t = np.sqrt(opacity / 2)
    return np.sqrt(np.pi) / 2 * erf(t) / t


def local_exponent(opacity):
    t = np.sqrt(opacity / 2)
    return 0.5 * (1 + 2 * t * np.exp(-t**2) / (np.sqrt(np.pi) * erf(t)))


# ---- flow through a section, from the last-contact picture ----------------
def flow_coefficient(free_path):
    """N/(a^3 v g); collisions forget all drift; lengths in units of a."""
    x, wx = np.polynomial.legendre.leggauss(40)
    q, wq = np.polynomial.legendre.leggauss(240)
    chord = 2 * np.sqrt(1 - x**2)
    d = chord[:, None] * (x[None, :] + 1) / 2
    wd = wx[:, None] * chord[:, None] * wx[None, :] / 2
    # theta = (pi/2) u^2 crowds points near the axis
    u = (q + 1) / 2
    theta = np.pi / 2 * u**2
    wt = wq / 2 * np.pi * u
    sin, cos = np.sin(theta), np.cos(theta)
    carried = -free_path * np.expm1(-d[:, :, None] / (free_path * sin))
    angular = np.sum(wt * cos**2 * sin * carried, axis=2)
    return np.sum(wd * angular) * 2 * 2 * np.pi / (4 * np.pi)


free_coefficient = flow_coefficient(1e7)
assert abs(free_coefficient / (2 * np.pi / 3) - 1) < 2e-3

# ---- transport along the axis for a linear density ------------------------
for opacity in (0.1, 1.0, 15.0, 60.0):
    sol = solve_ivp(lambda z, J: opacity * (1 - z) * ((1 - z) - J),
                    (0, 1), [1.0], rtol=1e-9, atol=1e-11)
    assert abs(sol.y[0, -1] / transmission_of_gas(opacity) - 1) < 1e-5


# ---- finite tube: Clausing equation, lengths in units of a ----------------
def wall_to_disc(x):
    return 0.5 * ((x**2 + 2) / np.sqrt(x**2 + 4) - x)


def solve_tube(length, cells):
    """Transmission, mid-tube wall gradient, edges and axial density."""
    edges = np.linspace(0, length, cells + 1)
    h = edges[1]
    mid = (edges[1:] + edges[:-1]) / 2
    dist = np.abs(mid[:, None] - mid[None, :])
    kernel = wall_to_disc(np.abs(dist - h / 2)) - wall_to_disc(dist + h / 2)
    np.fill_diagonal(kernel, 2 * (wall_to_disc(0.0) - wall_to_disc(h / 2)))
    wall = np.linalg.solve(np.eye(cells) - kernel, wall_to_disc(mid))
    direct = 2 / (length**2 + 2 + length * np.sqrt(length**2 + 4))
    passed = direct + np.sum(2 * h * wall * wall_to_disc(length - mid))
    i, j = int(0.45 * cells), int(0.55 * cells)
    gradient = (wall[i] - wall[j]) / (mid[j] - mid[i])
    rel = edges[None, :] - edges[:, None]
    solid = 0.5 * rel / np.sqrt(rel**2 + 1)
    axial = (solid[:, 1:] - solid[:, :-1]) @ wall
    axial += 0.5 * (1 - edges / np.sqrt(edges**2 + 1))
    return passed, gradient, edges, axial


def emerging_density(depth, density, kappa, source):
    """Solve the axial transport for any profile; depth starts at the exit."""
    tau = cumulative_trapezoid(kappa * density, depth, initial=0)
    escape = np.exp(-tau)
    gain = np.sum((density[1:] + density[:-1]) / 2 * (escape[:-1] - escape[1:]))
    return gain + source * escape[-1]


short_tube = solve_tube(100.0, 1000)
long_tube = solve_tube(400.0, 1600)


def tube_signal(tube, opacity):
    length = tube[2][-1]
    return emerging_density(tube[2], tube[3][::-1], opacity / length, 1.0)


def tube_exponent(tube, opacity):
    f = 1.05
    ratio = tube_signal(tube, opacity * f) / tube_signal(tube, opacity / f)
    return 1 + np.log(ratio) / np.log(f**2)


def tube_deviation(tube, opacity):
    """Clausing intensity over the square-root law, minus one."""
    flow = np.pi * tube[0] / 4
    law = intensity_from_flow(flow, 1.0, 1.0, opacity / tube[2][-1])
    return tube_signal(tube, opacity) / 4 / law - 1


gradient_error = [abs(8 / 3 * t[1] / t[0] - 1) for t in (short_tube, long_tube)]
assert gradient_error[1] < 0.02 and gradient_error[1] < gradient_error[0]
dev_short, dev_long = (tube_deviation(t, 15.0) for t in (short_tube, long_tube))
assert abs(dev_short) < 0.06 and abs(dev_long) < 0.02
assert abs(dev_long) < abs(dev_short)
exp_opaque = tube_exponent(long_tube, 15.0)
exp_equal = tube_exponent(long_tube, 1.0)
exp_clear = tube_exponent(long_tube, 0.01)
assert abs(exp_opaque - 0.5) < 0.02
assert abs(exp_equal - local_exponent(1.0)) < 0.02
assert exp_clear > 0.99

# ---- dense source end: wall-controlled plus Poiseuille flow ---------------
# units a = v = kappa = 1, so density equals a/lambda
viscous = 3 * np.pi / 64
dense_source, dense_length = 10.0, 4000.0
exit_gradient = (dense_source + viscous * dense_source**2 / 2) / dense_length
depth = np.linspace(0, dense_length, 400001)
profile = (np.sqrt(1 + 2 * viscous * exit_gradient * depth) - 1) / viscous
dense_signal = emerging_density(depth, profile, 1.0, dense_source) / 4
dense_flow = 2 * np.pi / 3 * exit_gradient
dense_ratio = dense_signal / intensity_from_flow(dense_flow, 1, 1, 1)
linear_flow = 2 * np.pi / 3 * dense_source / dense_length
linear_ratio = dense_signal / intensity_from_flow(linear_flow, 1, 1, 1)
assert abs(dense_ratio - 1) < 0.02 and linear_ratio > 1.2

# ---- worked example: one hot channel of an Nd source ----------------------
radius, length = 0.2e-3, 20e-3
temperature, pressure_torr, sigma = 1800.0, 0.1, 1e-18
mass = 144.24 * const.atomic_mass
torr = const.atm / 760
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
kappa = np.sqrt(2) * sigma


def channel(p_torr):
    n0 = p_torr * torr / kT
    flow = 2 * np.pi / 3 * radius**3 * speed * n0 / length
    opacity = kappa * n0 * length
    clear = n0 * speed * radius**2 / 4
    return n0, flow, opacity, clear, clear * transmission_of_gas(opacity)


n0, flow, opacity, clear, full = channel(pressure_torr)
free_path = 1 / (kappa * n0)
visible = np.sqrt(2 * free_path * length)
law = intensity_from_flow(flow, radius, speed, kappa)
assert abs(law / full - 1) < 1e-3
flow_low = 4 * np.pi * radius**3 * speed / (3 * kappa * length**2)
flow_high = 4 * np.pi * radius * speed / (3 * kappa)
assert flow_low < flow < flow_high

# Poiseuille flow from its velocity profile, against the short ratio
viscosity = 0.5 * n0 * mass * speed * free_path
stream = quad(lambda y: (1 - y**2) * 2 * np.pi * y, 0, 1)[0]
poiseuille = n0 * stream * radius**4 * kT * n0 / length / (4 * viscosity)
viscous_share = poiseuille / flow
assert abs(viscous_share / (viscous * radius / free_path) - 1) < 1e-6

# ---- speed-dependent free path, speeds in units of sqrt(2kT/m) ------------
dx = 0.01
x = (np.arange(700) + 0.5) * dx
maxwell = 4 / np.sqrt(np.pi) * x**2 * np.exp(-x**2) * dx
X, Y = x[:, None], x[None, :]
relative = (((X + Y)**3 - np.abs(X - Y)**3) / (6 * X * Y)) @ maxwell
mean_x = np.sum(maxwell * x)
assert abs(np.sum(maxwell * relative) / (np.sqrt(2) * mean_x) - 1) < 1e-3
kappa_ratio = relative / x / np.sqrt(2)
flux = maxwell * x


def speed_resolved(op):
    return op * np.sum(flux * transmission_of_gas(op * kappa_ratio)) / flux.sum()


speed_factor = speed_resolved(opacity) / (opacity * transmission_of_gas(opacity))
speed_exponent = np.log(speed_resolved(opacity * 1.05)
                        / speed_resolved(opacity / 1.05)) / np.log(1.05**2)
assert abs(speed_exponent - 0.5) < 0.02
opaque_weight = flux * transmission_of_gas(opacity * kappa_ratio)
unit_speed = np.sqrt(2 * kT / mass)
clear_speed = unit_speed * np.sum(flux * x) / flux.sum()
opaque_speed = unit_speed * np.sum(opaque_weight * x) / opaque_weight.sum()
assert opaque_speed > clear_speed

# ---- other neglected effects for the same channel -------------------------
# forward gain per (drift/mean speed) of a drifting Maxwellian
drift_gain = 2 * np.sum(flux * x) / flux.sum() * mean_x
assert abs(drift_gain - 3) < 1e-3
inverse_depth = (quad(lambda s: s * np.exp(-s**2), 0, 10)[0]
                 / quad(lambda s: s**2 * np.exp(-s**2), 0, 10)[0]) / visible
drift_effect = drift_gain * 2 / 3 * radius * inverse_depth
path_at_visible = visible / 2
flight_ratio = flow_coefficient(path_at_visible / radius) / free_coefficient
flight_effect = 1 / np.sqrt(flight_ratio) - 1
assert 0 < flight_ratio < 1
outside_depth = kappa * n0 * short_tube[3][-1] * radius
tube_flow = np.pi * radius**2 * n0 * speed / 4 * short_tube[0]
tube_intensity = clear * tube_signal(short_tube, opacity)
double_sigma = intensity_from_flow(flow, radius, speed, 2 * kappa)

print("TESTS (dimensionless)")
print(f"flow coefficient N/(a^3 v g), quadrature: {free_coefficient:.4f}")
print(f"same, 2 pi/3: {2*np.pi/3:.4f}")
print(f"Clausing intensity / law - 1, L/a=100, L/lambda0=15: {dev_short:.4f}")
print(f"Clausing intensity / law - 1, L/a=400, L/lambda0=15: {dev_long:.4f}")
print(f"Clausing exponent, L/lambda0=15: {exp_opaque:.3f}")
print(f"Clausing exponent, L/lambda0=1: {exp_equal:.3f}")
print(f"formula exponent, L/lambda0=1: {local_exponent(1.0):.3f}")
print(f"Clausing exponent, L/lambda0=0.01: {exp_clear:.3f}")
print(f"dense source: a/lambda0 = {dense_source:.0f}, L/a = {dense_length:.0f}")
print(f"dense source: intensity / law with true flow: {dense_ratio:.3f}")
print(f"dense source: intensity / law with linear-profile flow: {linear_ratio:.3f}")
print("EXAMPLE: Nd channel, rough typical source values")
print(f"radius: {radius*1e3:.1f} mm, length: {length*1e3:.0f} mm")
print(f"temperature: {temperature:.0f} K, pressure: {pressure_torr:.1f} Torr")
print(f"cross-section: {sigma*1e18:.1f} nm2, atomic mass: 144.24 u")
print(f"source density n0: {n0*1e-6:.3e} cm^-3")
print(f"mean thermal speed: {speed:.1f} m/s")
print(f"source mean free path: {free_path*1e3:.3f} mm")
print(f"L/lambda0: {opacity:.2f}, lambda0/a: {free_path/radius:.2f}")
print(f"visible depth: {visible*1e3:.2f} mm, over radius: {visible/radius:.1f}")
print(f"total flow N: {flow:.3e} 1/s")
print(f"flow window: {flow_low:.2e} to {flow_high:.2e} 1/s")
print(f"intensity, square-root law: {law:.3e} 1/(s sr)")
print(f"intensity, full erf formula: {full:.3e} 1/(s sr)")
print(f"intensity without gas collisions: {clear:.3e} 1/(s sr)")
print(f"ratio to collision-free: {full/clear:.3f}")
print(f"peaking pi I/N: {np.pi*full/flow:.2f}, collision-free: {np.pi*clear/flow:.2f}")
print(f"intensity / squared distance from exit, at 100 mm: {law/0.1**2*1e-4:.3e} cm^-2 s^-1")
print("SERIES: p (Torr), L/lambda0, N (1/s), I (1/(s sr)), exponent, peaking")
for p in (0.001, pressure_torr / opacity, 0.025, 0.05, 0.1):
    _, N_p, op_p, _, I_p = channel(p)
    print(f"{p:.5f}  {op_p:.3f}  {N_p:.3e}  {I_p:.3e}  "
          f"{local_exponent(op_p):.3f}  {np.pi*I_p/N_p:.2f}")
print("NEGLECTED EFFECTS for the example")
print(f"speed-dependent path: intensity factor {speed_factor:.4f}")
print(f"speed-dependent path: exponent {speed_exponent:.4f}")
print(f"mean beam speed: {opaque_speed:.1f} m/s, collision-free {clear_speed:.1f} m/s")
print(f"drift of scattering gas, gain term only: intensity change {100*drift_effect:+.1f} %")
print(f"free path at visible depth: {path_at_visible*1e3:.2f} mm")
print(f"lost long flights, path at visible depth: flow factor at fixed gradient {flight_ratio:.3f}")
print(f"lost long flights, path at visible depth: intensity change at fixed flow {100*flight_effect:+.1f} %")
print(f"Poiseuille / wall-controlled flow at source: {100*viscous_share:.2f} %")
print(f"finite tube: flow {tube_flow:.3e} 1/s")
print(f"finite tube: intensity {tube_intensity:.3e} 1/(s sr)")
print(f"optical depth outside exit, rough estimate (exit density over one radius): {outside_depth:.4f}")
print(f"intensity if cross-section doubles: {double_sigma:.3e} 1/(s sr)")
print("no test failed")
```

Printed output:

```
TESTS (dimensionless)
flow coefficient N/(a^3 v g), quadrature: 2.0944
same, 2 pi/3: 2.0944
Clausing intensity / law - 1, L/a=100, L/lambda0=15: 0.0137
Clausing intensity / law - 1, L/a=400, L/lambda0=15: 0.0025
Clausing exponent, L/lambda0=15: 0.502
Clausing exponent, L/lambda0=1: 0.853
formula exponent, L/lambda0=1: 0.854
Clausing exponent, L/lambda0=0.01: 0.998
dense source: a/lambda0 = 10, L/a = 4000
dense source: intensity / law with true flow: 0.995
dense source: intensity / law with linear-profile flow: 1.311
EXAMPLE: Nd channel, rough typical source values
radius: 0.2 mm, length: 20 mm
temperature: 1800 K, pressure: 0.1 Torr
cross-section: 1.0 nm2, atomic mass: 144.24 u
source density n0: 5.365e+14 cm^-3
mean thermal speed: 514.0 m/s
source mean free path: 1.318 mm
L/lambda0: 15.17, lambda0/a: 6.59
visible depth: 7.26 mm, over radius: 36.3
total flow N: 2.310e+14 1/s
flow window: 3.04e+13 to 3.04e+17 1/s
intensity, square-root law: 8.872e+14 1/(s sr)
intensity, full erf formula: 8.872e+14 1/(s sr)
intensity without gas collisions: 2.758e+15 1/(s sr)
ratio to collision-free: 0.322
peaking pi I/N: 12.06, collision-free: 37.50
intensity / squared distance from exit, at 100 mm: 8.872e+12 cm^-2 s^-1
SERIES: p (Torr), L/lambda0, N (1/s), I (1/(s sr)), exponent, peaking
0.00100  0.152  2.310e+12  2.689e+13  0.975  36.57
0.00659  1.000  1.522e+13  1.555e+14  0.854  32.09
0.02500  3.793  5.775e+13  4.208e+14  0.623  22.89
0.05000  7.587  1.155e+14  6.237e+14  0.525  16.96
0.10000  15.174  2.310e+14  8.872e+14  0.501  12.06
NEGLECTED EFFECTS for the example
speed-dependent path: intensity factor 1.0199
speed-dependent path: exponent 0.5017
mean beam speed: 625.0 m/s, collision-free 605.6 m/s
drift of scattering gas, gain term only: intensity change +6.2 %
free path at visible depth: 3.63 mm
lost long flights, path at visible depth: flow factor at fixed gradient 0.864
lost long flights, path at visible depth: intensity change at fixed flow +7.6 %
Poiseuille / wall-controlled flow at source: 2.23 %
finite tube: flow 2.190e+14 1/s
finite tube: intensity 8.758e+14 1/(s sr)
optical depth outside exit, rough estimate (exit density over one radius): 0.0017
intensity if cross-section doubles: 6.274e+14 1/(s sr)
no test failed
```
